# Why spanning high-permittivity grains beat a buried layer of equal volume

## The permittivity to enter for a mixed film

A calculation of equivalent oxide thickness needs one relative permittivity for the dielectric film. If the film is a mixture, its composition does not supply that number. Take 6 nm of amorphous Al2O3 in which 30% of the volume is crystalline ZrO2, with rough permittivities of 9 and 40. If the ZrO2 stands as grains with vertical walls reaching from one electrode to the other, the film has an effective permittivity of 18.3. If the same ZrO2 lies as a continuous buried layer, the value is 11.7. The equivalent oxide thickness, which is the thickness of SiO2 ($k=3.9$) with equal capacitance, is 1.28 nm in the first case and 2.00 nm in the second.

The cause is the electric field inside the high-permittivity material. A spanning grain feels the full average field of the film. A buried layer feels a much weaker one, because the low-permittivity material in series with it takes most of the voltage.

## The two limits

Let the film have thickness $t$, area $A$ and voltage $V$ between flat, ideally conducting electrodes. A volume fraction $f$ has relative permittivity $k_h$, and the rest has $k_l<k_h$. Both materials are linear and isotropic and contain no free charge. Edge effects at the rim of the capacitor are neglected. The effective permittivity is defined by

$$\frac{C}{A}=\frac{\varepsilon_0 k_{\rm eff}}{t},\qquad E_0=\frac{V}{t}.$$

**Spanning columns.** Suppose the grains have vertical walls and touch both electrodes. Try a uniform vertical field $E_0$ everywhere. It gives the right voltage. At each wall the field is tangential and equal on both sides, as required, and no displacement crosses the wall. All conditions are met, so this is the solution, whatever the width or cross-section of the columns. The charge density on the plate is $\varepsilon_0k_hE_0$ over the area fraction $f$ and $\varepsilon_0k_lE_0$ over the remainder. Adding the charges gives the parallel law

$$k_{\rm par}=f k_h+(1-f)k_l .$$

**A continuous layer.** Now the boundaries are horizontal. With no free charge at them, the vertical displacement $D$ is the same throughout, and the fields are $E_h=D/(\varepsilon_0k_h)$ and $E_l=D/(\varepsilon_0k_l)$. The voltages add:

$$V=\frac{Dt}{\varepsilon_0}\left[\frac{f}{k_h}+\frac{1-f}{k_l}\right].$$

Since $D$ is also the plate charge density, $D=\varepsilon_0k_{\rm eff}V/t$. Substitution gives the series law

$$\frac1{k_{\rm ser}}=\frac{f}{k_h}+\frac{1-f}{k_l}.$$

The depth of the layer does not appear.

## The cause: how strongly the grains are polarised

Both laws are cases of one relation that holds for any arrangement. Let $z$ point from the positive plate to the other, and let angle brackets denote an average over the film volume. Along every vertical line the field adds up to $V$, so $\langle E_z\rangle=E_0$. Because there is no free charge in the film, the same total displacement crosses every horizontal plane, so $\langle D_z\rangle$ equals the mean plate charge density, $\varepsilon_0k_{\rm eff}E_0$.

Let $\bar E_h$ and $\bar E_l$ be the mean vertical fields in the two materials. The two averages read

$$f\bar E_h+(1-f)\bar E_l=E_0,$$
$$f k_h\bar E_h+(1-f)k_l\bar E_l=k_{\rm eff}E_0 .$$

The first gives $(1-f)\bar E_l=E_0-f\bar E_h$. Inserting this in the second and dividing by $E_0$,

$$k_{\rm eff}=k_l+f(k_h-k_l)\,g,\qquad g=\frac{\bar E_h}{E_0}.$$

The factor $f(k_h-k_l)$ is fixed by composition. Geometry enters through $g$ alone. Columns have $g=1$. For the layer, $E_h=D/(\varepsilon_0k_h)=E_0k_{\rm ser}/k_h$, and therefore

$$g_{\rm layer}=\frac{k_{\rm ser}}{k_h}=\frac{k_l}{f k_l+(1-f)k_h}<1 .$$

In the example, $f(k_h-k_l)=0.30\times31=9.3$. The columns add all of this to the matrix value of 9. The layer has $g=0.293$ and adds $9.3\times0.293=2.7$. At 1 V the field in the column film is 1.67 MV/cm in both materials. In the layered film it is 0.49 MV/cm in the ZrO2 and 2.17 MV/cm in the Al2O3. The 1.8 nm of ZrO2 then takes about 0.09 V, and the 4.2 nm of Al2O3 takes the other 0.91 V.

## How large the gain is

Multiply $k_{\rm par}$ by $1/k_{\rm ser}$:

$$\frac{k_{\rm par}}{k_{\rm ser}}=f^2+(1-f)^2+f(1-f)\left(\frac{k_h}{k_l}+\frac{k_l}{k_h}\right).$$

Since $f^2+(1-f)^2=1-2f(1-f)$, this becomes

$$\frac{k_{\rm par}}{k_{\rm ser}}=1+f(1-f)\frac{(k_h-k_l)^2}{k_hk_l}.$$

The added term is positive whenever both materials are present and their permittivities differ. For the example it is $0.21\times961/360=0.56$. The capacitance is 2.70 µF/cm² with columns and 1.73 µF/cm² with the layer, against 1.33 µF/cm² for Al2O3 alone.

Three limits guide the choice of materials.

- For a small contrast, $k_h=k_l(1+\delta)$, the gain is approximately $f(1-f)\delta^2$. Arrangement then matters little.
- At fixed permittivities the ratio is largest at $f=1/2$, where $f(1-f)$ peaks. Here it reaches 1.67.
- As $k_h$ grows without limit, $k_{\rm ser}$ tends to $k_l/(1-f)$, which is 12.9 here, while $k_{\rm par}$ keeps rising linearly with $k_h$. A better material in a buried layer soon stops helping, because the remaining voltage drop is in the matrix.

## No arrangement does better than columns

The two laws also bound every other arrangement of the same volumes. The proof needs the field energy. With $\mathbf E=-\nabla\phi$ and $\nabla\cdot\mathbf D=0$, we have $\mathbf E\cdot\mathbf D=-\nabla\cdot(\phi\mathbf D)$. Its volume integral is a surface integral. The grounded plate contributes nothing because $\phi=0$ there, and the sides contribute nothing when no displacement crosses them at any point, or when the structure repeats sideways so that opposite sides cancel. On the positive plate $\phi=V$ and the outward normal is $-z$, so the two minus signs cancel and the result is $V$ times the plate charge. Dividing by the volume $At$ and by $\varepsilon_0$,

$$\langle kE^2\rangle=k_{\rm eff}E_0^2 .$$

The Cauchy–Schwarz inequality, $\langle ab\rangle^2\le\langle a^2\rangle\langle b^2\rangle$, is now used twice. With $a=\sqrt k$ and $b=\sqrt k\,E_z$,

$$(k_{\rm eff}E_0)^2=\langle kE_z\rangle^2\le\langle k\rangle\langle kE_z^2\rangle\le\langle k\rangle k_{\rm eff}E_0^2,$$

so $k_{\rm eff}\le\langle k\rangle=k_{\rm par}$. With $a=1/\sqrt k$ and the same $b$,

$$E_0^2=\langle E_z\rangle^2\le\langle 1/k\rangle\langle kE_z^2\rangle\le\langle1/k\rangle k_{\rm eff}E_0^2,$$

so $k_{\rm eff}\ge1/\langle1/k\rangle=k_{\rm ser}$.

Thirty random two-dimensional mixtures with 30% ZrO2, solved numerically from Gauss's law, gave values between 13 and 15. They lie inside the bounds of 11.7 and 18.3, well below the column value.

## What happens when a grain stops short

Keep the grain volume fixed and let the grains cover an area fraction $a$ between $f$ and 1. Their height is then $ft/a$: full columns at $a=f$, a continuous layer at $a=1$. Assume first that field lines run straight up. Above and below a grain there is matrix material in series with it, so the covered area has permittivity

$$k_c=\left[\frac{f/a}{k_h}+\frac{1-f/a}{k_l}\right]^{-1}=\frac{k_l}{1-u/a},\qquad u=f\left(1-\frac{k_l}{k_h}\right).$$

Adding the uncovered area in parallel,

$$k_{\rm straight}=(1-a)k_l+\frac{a k_l}{1-u/a}=k_l\left[1+\frac{u}{1-u/a}\right].$$

As $a$ increases, $u/a$ falls and so does $k_{\rm straight}$. Spreading the grains sideways puts more matrix in series with them.

Real field lines bend towards the grains, which raises the capacitance. To see that the straight-line value is a lower bound, let $\mathbf D'$ be the straight-line displacement, with mean plate charge density $\sigma'$, and let $\sigma$ be the true one. The surface argument above works for any divergence-free displacement, so $\langle\mathbf E\cdot\mathbf D'\rangle=E_0\sigma'$. Each straight line carries the full voltage, so $\langle D'^2/(\varepsilon_0k)\rangle=E_0\sigma'$ as well. Cauchy–Schwarz then gives

$$(E_0\sigma')^2\le\langle\varepsilon_0kE^2\rangle\left\langle\frac{D'^2}{\varepsilon_0k}\right\rangle=(E_0\sigma)(E_0\sigma'),$$

and hence $\sigma'\le\sigma$.

The numerical solutions below are for long bars of ZrO2, centred in the film and repeated every 10 nm.

| Area fraction | Height (nm) | $k_{\rm eff}$ | $g$ |
|---|---|---|---|
| 0.30 | 6.0 | 18.3 | 1.00 |
| 0.36 | 5.0 | 15.4 | 0.68 |
| 0.50 | 3.6 | 13.4 | 0.47 |
| 1.00 | 1.8 | 11.7 | 0.29 |

A gap of 0.5 nm at each end removes $18.3-15.4=2.9$ of the 6.6 units that separate columns from a layer, or about 45% of the advantage at this 10 nm period. The loss depends on grain width: it is about 30% at a 2 nm period and about 50% at 40 nm. The penalty grows with contrast. For grains with $k_h=1000$, the spanning columns give 306, while the same volume with the two gaps gives about 29 at the 10 nm period, and between about 25 and 39 for periods from 40 nm down to 2 nm. The high permittivity pays off in full only if contact is made at both ends.

## On silicon: the interfacial oxide

A gate stack on silicon usually has a thin SiO2-like layer below the high-permittivity film, and this interrupts every column. Let its thickness be $t_i$ and its permittivity $k_i$. Two limits enclose the capacitance. If the grains are wide compared with the layer thicknesses, field lines stay nearly straight and each column is separately in series with the oxide:

$$\frac{C_{\rm wide}}{\varepsilon_0A}=\frac{f}{t_i/k_i+t/k_h}+\frac{1-f}{t_i/k_i+t/k_l}.$$

This is a lower bound by the argument just given. If the grains are very narrow, the potential evens out along the interface, and the whole film is in series with the oxide:

$$\frac{C_{\rm narrow}}{\varepsilon_0A}=\frac1{t_i/k_i+t/k_{\rm par}}.$$

This is an upper bound. Let $\mathbf E'$ be the field of the equipotential interface and $\sigma''$ its plate charge density. It has the correct plate voltages, so $\langle\mathbf E'\cdot\mathbf D\rangle=E_0\sigma$, where $E_0$ is now $V$ divided by the total thickness. Cauchy–Schwarz gives $(E_0\sigma)^2\le\langle\varepsilon_0kE'^2\rangle E_0\sigma$. The field $\mathbf E'$ is uniform in the oxide and in the film, so its energy average is $E_0\sigma''$, and $\sigma\le\sigma''$.

With 0.5 nm of SiO2 the limits are 1.73 and 1.94 µF/cm². The numerical value for 3 nm wide bars every 10 nm is 1.83 µF/cm². The layered film gives 1.38 µF/cm², so the ratio has dropped from 1.56 to 1.33. The charge in the silicon also sits below the surface. Placing it on a plane at a rough depth of 1 nm lowers the values to 1.55 and 1.22 µF/cm², a ratio of 1.27.

## What the extra capacitance costs

The comparison so far holds voltage, thickness and composition fixed. More charge at the same voltage means more displacement, and any interfacial oxide must carry it. At 1 V the mean field in the SiO2 beneath the ZrO2 bars is 7.5 MV/cm, against 4.0 MV/cm beneath the layered film. The local field at sharp grain edges is higher than this mean. Thicker SiO2 films fail at very roughly 10 MV/cm. A 0.5 nm layer may have a different limit, but whatever its value, the oxide under the columns reaches it at a lower voltage.

Without the oxide, take rough breakdown fields of 4 MV/cm for ZrO2 and 8 MV/cm for Al2O3. The columns reach the ZrO2 limit at 2.4 V. The layered film reaches the Al2O3 limit at 3.7 V. The charge at these voltages is $2.70\times2.40=6.5$ µC/cm² for columns and $1.73\times3.68=6.4$ µC/cm² for the layer. With these strengths the columns store more charge per volt, but hardly more charge before breakdown.

At equal thickness, and with the rough values used here, leakage favours the layer more strongly. A semiclassical tunnelling estimate at 358 K and 1 V, with rough barriers of 1.5 eV for ZrO2 and 2.8 eV for Al2O3 and no interfacial oxide, gives about $6\times10^{-5}$ A/cm² for columns and $1\times10^{-11}$ A/cm² for a layer centred in the film, taking rough masses of 0.2 and 0.3 $m_e$ for ZrO2 and Al2O3. These are orders of magnitude only: a full one-dimensional Schrödinger solution with free-electron electrodes raises both by a factor of 3 to 4. Unlike the capacitance, the current depends on the depth of the layer. It is about 3 times lower with the ZrO2 at the emitting electrode and about 5 times higher with it at the collecting one. A column offers a path through the low barrier alone, whereas every path through the layered film also crosses Al2O3. These currents are very sensitive to the assumed barriers and masses. So is their ratio, which can fall to about 2 if the barriers differ less and the mass in ZrO2 is larger, for example with barriers of 1.5 and 2.1 eV and masses of 0.5 and 0.3 $m_e$. They leave out conduction through traps and along grain boundaries, which may dominate in a crystalline film.

## How close the example is to real films

ZrO2 and Al2O3 are combined in memory capacitors, where a thin Al2O3 layer is placed within ZrO2 to restrain leakage. That practice accepts a series penalty in exchange for lower leakage. The tunnelling estimate above does not explain the choice, because it leaves out traps and grain boundaries. The 6 nm film used here is of the order found in such capacitors, but thick for a logic gate. The value $k_h=40$ belongs to favourable crystal phases and orientations. ZrO2 is anisotropic in its tetragonal phase, and if an unfavourable axis with a rough permittivity of 20 stands upright, the two effective values become 12.3 and 10.8. The ratio is then 1.14 instead of 1.56. For comparison, the interfacial oxide with the silicon charge depth left a ratio of 1.27, and gaps of 0.5 nm at both grain ends leave about 1.3 at the 10 nm period.

## What to do

- Use $k_{\rm par}$ if cross-sectional images show that the grains reach both electrodes with nearly vertical walls and no low-permittivity layer intervenes. Use $k_{\rm ser}$ for a continuous layer.
- For anything between, treat the two values as bounds. A volume average by itself is the upper bound, and so gives the smallest possible equivalent oxide thickness.
- With an interfacial oxide, evaluate the wide-grain and narrow-grain limits. If their difference matters, solve for the field with the actual grain size.
- To raise capacitance with columns, close any gaps at the grain ends, because they limit what a higher $k_h$ can bring. In a buried layer, once the matrix takes most of the voltage, thinning the matrix by a given percentage does more than raising $k_h$ by the same percentage.
- If leakage or breakdown sets the limit, compare designs at equal capacitance. At fixed composition and without an interfacial oxide, a column film could be $6.0\times18.3/11.7=9.4$ nm thick and still match the 6 nm layered film. Its field at 1 V would fall from 1.67 to about 1.07 MV/cm. With the rough values used above it would reach the ZrO2 breakdown limit at about 3.7 V, as the layered film does, and its tunnelling current would come within about a factor of 2 of that of the centred layer. The large leakage advantage of the layer is therefore a result at equal thickness, and traps and grain boundaries are still left out.

The numerical output below lists the remaining cases.

## Computed results

```
Film thickness 6.0 nm, high-k fraction 0.30, bias 1.0 V
Rough permittivities: ZrO2 40, Al2O3 9, SiO2 3.9
k_eff columns 18.30, layer 11.73, ratio 1.561
Capacitance columns 2.701 uF/cm2
Capacitance layer   1.730 uF/cm2
Capacitance all Al2O3 1.328 uF/cm2
EOT columns 1.279 nm, layer 1.996 nm
Field in columns film 1.667 MV/cm (both materials)
Field in layer film: ZrO2 0.489, Al2O3 2.172 MV/cm
Grain field ratio g: columns 1.0000, layer 0.2932
Largest gain over f = 0.1..0.9: 1.667 at f = 0.5
30 random mixtures: k_eff 13.39 to 14.54
Bars, 10 nm period: area fraction, height nm, k_eff, straight-line k, g
  0.30  6.0  18.30  18.30  1.000
  0.36  5.0  15.36  14.91  0.684
  0.40  4.5  14.54  14.00  0.596
  0.50  3.6  13.41  12.91  0.474
  0.60  3.0  12.82  12.42  0.411
  0.75  2.4  12.31  12.03  0.356
  1.00  1.8  11.73  11.73  0.293
Change of k_eff at 0.36 on halving the grid: 0.03 %
Grain k: k_eff spanning, 0.5 nm gap at each end, layer
  100: 36.30  20.73  12.38
  1000: 306.30  28.51  12.81
Layer k_eff limit for infinite grain k: 12.86
With 0.5 nm SiO2: columns 1.834, layer 1.384 uF/cm2
  ratio 1.325
  column limits: wide 1.735, narrow 1.941 uF/cm2
  mean SiO2 field: under grains 7.50, layer film 4.01 MV/cm
Also charge 1.0 nm deep in Si (k 11.7): 1.546, 1.221 uF/cm2
  ratio 1.266
Rough breakdown fields: ZrO2 4, Al2O3 8 MV/cm
Voltage at first breakdown: columns 2.40, layer 3.68 V
Poor ZrO2 axis, rough k 20: columns 12.30, layer 10.78
  ratio 1.141
Rough barriers: ZrO2 1.5, Al2O3 2.8 eV; masses 0.2, 0.3 m_e
WKB exponent at Fermi level: grain 27.2, layer 43.9
Leakage floor at 358 K: columns 5.7e-05, layer 1.3e-11 A/cm2
```
